# Neutral anisotropic shell as heat concentrator or shield

## Statement

A flat plate of uniform thickness has insulated faces and an isotropic thermal conductivity $k_b$. In polar coordinates $(r,\theta)$ it contains a core $r<a$ of the same conductivity $k_b$ and a shell $a<r<b$. The shell has constant principal conductivities $k_r$ along the radius and $k_\theta$ along the circumference, both positive. Conduction is steady and obeys Fourier's law,

$$q_r=-k_r\,\partial_r T,\qquad q_\theta=-\frac{k_\theta}{r}\,\partial_\theta T .$$

There are no heat sources in the region considered, and temperature and normal heat flux are continuous at $r=a$ and $r=b$. The temperature $T$ is measured from its value at the centre. Define

$$m=\sqrt{k_\theta/k_r}.$$

**Result.** Let $k_rk_\theta=k_b^2$. If the plate without the shell would carry the field $T_0=Gr\cos\theta$, the plate with the shell carries

$$
T=\begin{cases}
G\,r\cos\theta, & r\ge b,\\[2pt]
G\,b\,(r/b)^m\cos\theta, & a\le r\le b,\\[2pt]
g\,G\,r\cos\theta, & r\le a,
\end{cases}
\qquad g=\left(\frac ab\right)^{m-1}.
$$

The outer field is that of the bare plate, so the shell with its core is thermally invisible from outside. The core gradient is uniform and equals $g$ times the applied one.

## Reading the result

Since $b/a>1$ and $g=(b/a)^{1-m}$, the factor $g$ falls as $m$ rises.

- For $m<1$ the shell is a concentrator, with $1<g<b/a$.
- For $m=1$ the shell is isotropic with conductivity $k_b$, and $g=1$.
- For $m>1$ the shell is a shield, with $g<1$.

At fixed $k_b$ the neutrality condition gives $k_r=k_b/m$ and $k_\theta=k_bm$. As $m\to0$, $k_r$ grows without bound, $k_\theta$ vanishes and $g\to b/a$. No positive $m$ reaches this limit. As $m\to\infty$, $g\to0$.

The temperature difference across the core diameter along the gradient is

$$\Delta T=2agG=2bG\,(a/b)^m .$$

Its upper bound $2bG$ is the difference across the outer diameter of the shell. The heat current through the core per unit thickness has magnitude $2ak_bgG=k_bG\cdot2\rho_a$, with $\rho_a=b(a/b)^m$. The core thus carries the heat that would cross a strip of width $2\rho_a$ in the bare plate.

## Shells made of two materials

Let the shell consist of many narrow radial wedges, alternately of conductivity $k_1$ and $k_2<k_1$, in contact without thermal resistance. The first material fills the angular fraction $p$. In the limit of narrow wedges, neighbouring wedges share the radial temperature gradient, so their radial fluxes average. They also share the circumferential flux, so their circumferential gradients average:

$$k_r=pk_1+(1-p)k_2,\qquad \frac1{k_\theta}=\frac p{k_1}+\frac{1-p}{k_2}.$$

The angular fraction does not depend on $r$, so both values are constant through the shell. Their ratio is

$$\frac1{m^2}=\frac{k_r}{k_\theta}=1+\frac{p(1-p)(k_1-k_2)^2}{k_1k_2}.$$

For $0<p<1$ this exceeds 1, so neutral wedge shells concentrate. Inserting the two averages in $k_rk_\theta=k_b^2$ and solving for $p$ gives

$$p=\frac{k_1\,(k_b^2-k_2^2)}{(k_1-k_2)(k_b^2+k_1k_2)},$$

which lies between 0 and 1 when $k_2<k_b<k_1$.

If the same materials form concentric rings, thin compared with $a$ and with the same local fraction $p$ of the radial thickness, the radial flux crosses them in series and the circumferential flux runs through them in parallel. The values of $k_r$ and $k_\theta$ change places. Their product stays the same, so the ring shell is also neutral; $m$ becomes $1/m$, and the shell shields.

## Example: wedges round a thermoelectric element

The model system is a plate in which wedges of a wiring metal and a polymer dielectric surround a thermoelectric element. The element is the core. It is homogeneous, electrically insulated from the shell and on open circuit, so it carries no electric current. The assumed conductivities are $k_1=$ 400 W/(m K) for the metal, $k_2=$ 0.2 W/(m K) for the polymer and $k_b=$ 2 W/(m K) for the element and the outer plate. The radii are $a=$ 1 mm and $b=$ 3 mm, and the applied gradient is $G=$ 1 K/mm.

Neutrality requires the metal fraction $p=$ 0.0472. The two arrangements then give:

| Quantity | Radial wedges | Concentric rings |
|---|---|---|
| $k_r$ in W/(m K) | 19.1 | 0.210 |
| $k_\theta$ in W/(m K) | 0.210 | 19.1 |
| $m$ | 0.105 | 9.53 |
| $g$ | 2.67 | 8.53 × 10⁻⁵ |
| $\Delta T$ across the core in K | 5.35 | 1.71 × 10⁻⁴ |

Without a shell the difference across the core would be 2.00 K; the upper bound for a concentrator with these radii is 6.00 K. For a constant Seebeck coefficient, the open-circuit voltage between opposite points of the core is proportional to $\Delta T$, so the shell multiplies it by $g$.

## First derivation: matching angular harmonics

Take an unbounded plate and an applied field that is a finite sum of harmonics $G_nr^n\cos n\theta$, $n\ge1$. The disturbance caused by the insert is required to vanish far away. In the shell, conservation of heat reads

$$\frac{k_r}{r}\,\partial_r(r\,\partial_rT)+\frac{k_\theta}{r^2}\,\partial_\theta^2T=0 .$$

Putting $T=f(r)\cos n\theta$ gives $r(rf')'=n^2m^2f$, whose solutions are $r^{nm}$ and $r^{-nm}$. In the core and the outer plate the same equation holds with $m=1$. A finite temperature at the centre excludes $r^{-n}$ from the core. The radial factors are therefore

$$
f=\begin{cases}
A_nr^n, & r<a,\\
B_nr^{nm}+C_nr^{-nm}, & a<r<b,\\
G_nr^n+D_nr^{-n}, & r>b.
\end{cases}
$$

The neutrality condition enters through

$$k_rm=\sqrt{k_rk_\theta}=k_b .$$

**Inner boundary.** Continuity of $f$, and continuity of the radial flux multiplied by $r/(nk_b)$, give

$$A_na^n=B_na^{nm}+C_na^{-nm},\qquad A_na^n=B_na^{nm}-C_na^{-nm}.$$

Subtraction gives $C_n=0$.

**Outer boundary.** The same two conditions now read

$$B_nb^{nm}=G_nb^n+D_nb^{-n},\qquad B_nb^{nm}=G_nb^n-D_nb^{-n}.$$

Subtraction gives $D_n=0$: the outer plate carries no disturbance. The remaining coefficients are

$$B_n=G_nb^{n(1-m)},\qquad A_n=B_na^{n(m-1)}=G_n\left(\frac ab\right)^{n(m-1)}=g^nG_n .$$

Harmonics absent from the applied field have $G_n=0$, so all their coefficients vanish. Terms in $\sin n\theta$ obey the same equations. For $n=0$ the core holds a constant, which carries no heat; flux continuity then excludes a logarithm from the shell and from the outer plate, and the temperature reference sets the constant to zero.

A uniform gradient has $G_1=G$ and no other term. Then $A_1=gG$ and $B_1=Gb^{1-m}$, which is the stated field. $\blacksquare$

## Second derivation: stretching the radius

Take a finite plate of any outline that contains the disc $r\le b$, with the temperature prescribed on its edge. Multiply the conservation law by a test function $S$ that is continuous and vanishes on the edge, then integrate by parts in each region. The terms at $r=a$ and $r=b$ cancel because the normal flux is continuous. What remains is

$$\iint\Big[k_r\,(r\partial_rT)(r\partial_rS)+k_\theta\,\partial_\theta T\,\partial_\theta S\Big]\frac{dr}{r}\,d\theta=0$$

for every such $S$, with $k_r=k_\theta=k_b$ outside the shell.

Introduce a new radius $\rho$:

$$
\rho(r)=\begin{cases}
r, & r\ge b,\\
b\,(r/b)^m, & a\le r\le b,\\
(\rho_a/a)\,r, & r\le a,
\end{cases}
\qquad \rho_a=b\left(\frac ab\right)^m .
$$

This function is continuous and increasing, and it maps the plate onto itself. Write $T(r,\theta)=U(\rho,\theta)$ and $S(r,\theta)=V(\rho,\theta)$.

**Shell.** Here $r\partial_r=m\,\rho\partial_\rho$ and $dr/r=d\rho/(m\rho)$. The integrand becomes

$$\Big[k_rm\,(\rho\partial_\rho U)(\rho\partial_\rho V)+\frac{k_\theta}{m}\,\partial_\theta U\,\partial_\theta V\Big]\frac{d\rho}{\rho}\,d\theta .$$

Both coefficients equal $\sqrt{k_rk_\theta}=k_b$.

**Core.** Here $\rho$ is proportional to $r$, so $r\partial_r=\rho\partial_\rho$ and $dr/r=d\rho/\rho$. The coefficient stays $k_b$.

**Outer plate.** Here $\rho=r$, and nothing changes.

In the variables $(\rho,\theta)$ the condition is therefore that of a homogeneous plate of conductivity $k_b$ with the original edge temperatures. Its solution is unique: the difference $W$ of two solutions vanishes on the edge, and the choice $V=W$ makes the integral of $k_b|\nabla W|^2$ zero, so $W=0$. Hence $U$ is the field $T_0$ of the bare plate, and

$$T(r,\theta)=T_0(\rho(r),\theta).$$

For $r\ge b$ this is $T_0(r,\theta)$, which proves invisibility. For edge temperatures that give $T_0=Gr\cos\theta$, the shell carries $Gb(r/b)^m\cos\theta$ and the core carries $G(\rho_a/a)r\cos\theta$. Finally,

$$\frac{\rho_a}{a}=\frac ba\left(\frac ab\right)^m=\left(\frac ab\right)^{m-1}=g .\qquad\blacksquare$$

## What each route assumes

Both routes assume steady two-dimensional Fourier conduction, positive conductivities that do not depend on temperature, constant $k_r$ and $k_\theta$ in the shell, conductivity $k_b$ in both core and outer plate, contacts without thermal resistance, and $k_rk_\theta=k_b^2$.

- **The harmonic route** further assumes an unbounded outer plate, an applied field that is a finite sum of harmonics, a finite temperature at the centre and a disturbance that vanishes far away. It obtains the absence of a disturbance by solving for its coefficients.
- **The stretching route** further assumes a finite plate with prescribed edge temperatures and fields for which the integrals exist. It needs neither a circular outline nor an expansion in harmonics, and it obtains invisibility from the uniqueness of the bare-plate solution.

For the two-material shells, either route also needs the limit of narrow wedges or thin rings, in which the averaged conductivities replace the separate materials.